# EXAFS distances, crystallographic distances and perpendicular vibrations: test program

```python
"""
Result under test: the mean bond length <r> seen by EXAFS exceeds the distance R
between mean atomic positions by <p^2>/(2R), where p is the relative displacement
perpendicular to the bond (both transverse directions summed). R can therefore
shrink on heating while <r> grows.

Model: atom B between two immobile atoms A at -L and +L on the z axis.
Bonds: V(r) = D (1 - exp(-a (r - r0)))^2, force constant f = 2 D a^2.
Host spring on B: kappa p^2 / 2. Classical statistics, zero pressure, R = L.
EXAFS: chi(k) = < r^-2 exp(-2 r / lam) sin(2 k r) > for an unpolarised (powder)
average, with the scattering phase, backscattering amplitude and 1/k removed.
C1..C4 are cumulants of the distance distribution weighted by r^-2 exp(-2 r/lam).
Hartree atomic units; temperature in kelvin.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, least_squares

HARTREE = const.physical_constants["Hartree energy"][0]
KB = const.k / HARTREE
BOHR_IN_ANGSTROM = const.physical_constants["Bohr radius"][0] * 1e10

r0, D, a, lam = 3.6, 0.10, 0.9, 12.0
kappa_soft, kappa_stiff = 0.02, 0.2
f = 2 * D * a**2
node_z, weight_z = np.polynomial.legendre.leggauss(70)
node_t, weight_t = np.polynomial.legendre.leggauss(100)


def bond_energy(r):
    return D * (1 - np.exp(-a * (r - r0)))**2


def bond_force(r):
    """Derivative of the bond energy with respect to r."""
    e = np.exp(-a * (r - r0))
    return 2 * D * a * e * (1 - e)


def ensemble(L, T, kappa):
    """Quadrature over z and s = p^2 (area element proportional to ds)."""
    kT = KB * T
    z = (8 * np.sqrt(kT / (2 * f)) * node_z)[:, None]
    s = (2 * kT / kappa * 20 * (node_t + 1))[None, :]
    r1 = np.sqrt((L + z)**2 + s)
    r2 = np.sqrt((L - z)**2 + s)
    energy = bond_energy(r1) + bond_energy(r2) + kappa * s / 2
    lowest = energy.min()
    w = np.exp(-(energy - lowest) / kT) * weight_z[:, None] * weight_t
    total = w.sum()
    return z, s, r1, r2, w / total, lowest - kT * np.log(total)


def stress(L, T, kappa):
    z, s, r1, r2, w, _ = ensemble(L, T, kappa)
    return np.sum(w * (bond_force(r1) * (L + z) / r1
                       + bond_force(r2) * (L - z) / r2))


def equilibrium(T, kappa):
    L = brentq(stress, r0 - 0.15, r0 + 0.10, args=(T, kappa), xtol=1e-13)
    z, s, r1, r2, w, _ = ensemble(L, T, kappa)
    return {"R": L, "mean_r": np.sum(w * r1), "p2": np.sum(w * s),
            "p4": np.sum(w * s**2), "x2": np.sum(w * z**2),
            "x2p2": np.sum(w * z**2 * s), "r": r1, "w": w}


def fit_exafs(state):
    """Fit the real signal with a constant amplitude and four cumulants."""
    k = np.linspace(1.5, 6.0, 181)
    r, w = state["r"].ravel(), state["w"].ravel()
    path_weight = w * (r0 / r)**2 * np.exp(-2 * (r - r0) / lam)
    signal = np.array([np.sum(path_weight * np.sin(2 * q * r)) for q in k])

    def residual(c):
        log_amp = c[0] - 2 * k**2 * c[2] + 2 / 3 * k**4 * c[4]
        phase = 2 * k * c[1] - 4 / 3 * k**3 * c[3]
        return np.exp(log_amp) * np.sin(phase) - signal

    fit = least_squares(residual, [0.0, r0, 0.004, 0.0, 0.0], x_scale="jac",
                        xtol=1e-14, ftol=1e-14, gtol=1e-14)
    weighted_mean = np.sum(path_weight * r) / path_weight.sum()
    return fit.x, weighted_mean


print(f"Bond length at rest r0 = {r0:.3f} bohr")
print(f"Morse depth D = {D:.3f} hartree, exponent a = {a:.3f} 1/bohr")
print(f"Bond force constant f = {f:.4f} hartree/bohr^2")
print(f"Soft and stiff host springs = {kappa_soft:.3f}, {kappa_stiff:.3f}"
      " hartree/bohr^2")
print(f"Mean free path = {lam:.1f} bohr; fit range k = 1.5 to 6.0 1/bohr")

# Quadrature and equilibrium: virial theorem and stationary free energy.
L = equilibrium(600, kappa_soft)["R"]
z, s, r1, r2, w, _ = ensemble(L, 600, kappa_soft)
g1, g2 = bond_force(r1) / r1, bond_force(r2) / r2
virial = np.sum(w * (z * (g1 * (L + z) - g2 * (L - z))
                     + s * (g1 + g2 + kappa_soft)))
assert abs(virial / (3 * KB * 600) - 1) < 1e-6
h = 1e-3
F_minus, F_mid, F_plus = [ensemble(L + d, 600, kappa_soft)[5]
                          for d in (-h, 0.0, h)]
assert abs(F_plus - F_minus) / (2 * h) < 1e-6
assert F_plus > F_mid and F_minus > F_mid
print(f"Virial / (3 kB T) at 600 K = {virial / (3 * KB * 600):.8f}")

# Low-temperature classical slopes against the first-order formulas.
cold = equilibrium(5, kappa_soft)
slope_r = 3 * a / (4 * f)
slope_R = slope_r - 1 / (kappa_soft * r0)
num_r = (cold["mean_r"] - r0) / (KB * 5)
num_R = (cold["R"] - r0) / (KB * 5)
assert abs(num_r / slope_r - 1) < 0.01
assert abs(num_R / slope_R - 1) < 0.01
assert abs(cold["p2"] / (2 * KB * 5 / kappa_soft) - 1) < 0.01
assert abs(cold["x2"] / (KB * 5 / (2 * f)) - 1) < 0.01
print("Slopes per kB T, in bohr/hartree (formula, quadrature at 5 K):")
print(f"  mean bond <r>: {slope_r:.3f}, {num_r:.3f}")
print(f"  lattice R:     {slope_R:.3f}, {num_R:.3f}")

# Sign change of the lattice expansion, approached from both sides.
kappa_limit = 4 * f / (3 * a * r0)
below = equilibrium(20, 0.8 * kappa_limit)
above = equilibrium(20, 1.2 * kappa_limit)
assert below["R"] < r0 < above["R"]
assert below["mean_r"] > r0 and above["mean_r"] > r0
print(f"Host spring at the sign change = {kappa_limit:.4f} hartree/bohr^2")

# Heating series: geometry, synthetic EXAFS signal and its fit.
results = {}
print("Soft host spring, lengths in bohr, squares in bohr^2:")
for T in (200, 400, 600):
    state = equilibrium(T, kappa_soft)
    c, weighted_mean = fit_exafs(state)
    R = state["R"]
    shift = state["p2"] / (2 * R)
    next_order = (state["x2p2"] / 2 - state["p4"] / 8) / R**3
    corrected = c[1] + 2 * c[2] * (1 / c[1] + 1 / lam)
    assert state["mean_r"] > R
    assert abs(state["mean_r"] - R - shift - next_order) < 1e-5
    # The fit stops at the fourth cumulant, which limits its accuracy.
    assert abs(c[1] - weighted_mean) < 1e-4
    assert abs(corrected - state["mean_r"]) < 1.5e-4
    assert abs(corrected - state["mean_r"]) < 0.05 * abs(corrected - R)
    state.update(C1=c[1], C2=c[2], corrected=corrected, shift=shift)
    results[T] = state
    print(f" {T} K: R = {R:.5f}, <r> = {state['mean_r']:.5f}")
    print(f"   <p^2> = {state['p2']:.5f}, <x^2> = {state['x2']:.5f}")
    print(f"   <p^2>/(2R) = {shift:.5f}, next order = {next_order:.6f}")
    print(f"   fit C1 = {c[1]:.5f}, C2 = {c[2]:.5f}, C3 = {c[3]:.2e}")
    print(f"   <r> from fit after weight correction = {corrected:.5f}")

# Apparent expansions between the first and last temperatures.
cool, hot = results[200], results[600]
change = {name: hot[name] - cool[name]
          for name in ("R", "mean_r", "C1", "corrected", "shift")}
assert change["R"] < 0
assert change["mean_r"] > 0 and change["C1"] > 0 and change["corrected"] > 0
assert abs(change["mean_r"] - change["R"] - change["shift"]) \
    < 0.03 * change["shift"]
labels = {"R": "lattice distance R", "mean_r": "true mean bond <r>",
          "C1": "raw EXAFS C1", "corrected": "corrected EXAFS <r>",
          "shift": "perpendicular term"}
print("Changes from 200 K to 600 K:")
for name, label in labels.items():
    print(f"  {label}: {change[name]:+.5f} bohr"
          f" = {change[name] * BOHR_IN_ANGSTROM:+.5f} angstrom")

# Control: with a stiff host spring both distances expand.
stiff_cool = equilibrium(200, kappa_stiff)
stiff_hot = equilibrium(600, kappa_stiff)
stiff_R = stiff_hot["R"] - stiff_cool["R"]
stiff_r = stiff_hot["mean_r"] - stiff_cool["mean_r"]
assert 0 < stiff_R < stiff_r
print(f"Stiff control, same heating: R {stiff_R:+.5f}, <r> {stiff_r:+.5f} bohr")

# Perpendicular motion recovered from the two kinds of distance.
middle = results[400]
recovered = 2 * middle["R"] * (middle["corrected"] - middle["R"])
assert abs(recovered / middle["p2"] - 1) < 0.03
print(f"<p^2> at 400 K: recovered {recovered:.4f},"
      f" direct {middle['p2']:.4f} bohr^2")

# Coupled pair: average over both atoms' transverse positions, R held at r0.
onsite, coupling, kT = 0.02, 0.02, KB * 300
stiffness = np.array([[onsite + coupling, -coupling],
                      [-coupling, onsite + coupling]])
eigenvalue, mode = np.linalg.eigh(stiffness)
node, weight = np.polynomial.hermite_e.hermegauss(12)
weight = weight / weight.sum()
pair_distance = individual_sum = relative_square = 0.0
for i, j, m, n in itertools.product(range(12), repeat=4):
    q = np.sqrt(kT / eigenvalue)
    ux = mode @ (q * node[[i, j]])
    uy = mode @ (q * node[[m, n]])
    probability = weight[i] * weight[j] * weight[m] * weight[n]
    square = (ux[1] - ux[0])**2 + (uy[1] - uy[0])**2
    pair_distance += probability * np.sqrt(r0**2 + square)
    relative_square += probability * square
    individual_sum += probability * (ux @ ux + uy @ uy)
direct_shift = pair_distance - r0
relative_shift = relative_square / (2 * r0)
naive_shift = individual_sum / (2 * r0)
assert abs(direct_shift - relative_shift) < 1e-4
assert naive_shift > 1.5 * direct_shift
print(f"Coupled pair at 300 K: on-site spring {onsite:.3f},"
      f" coupling {coupling:.3f} hartree/bohr^2")
print(f"  sum of individual squares = {individual_sum:.5f} bohr^2")
print(f"  relative mean square = {relative_square:.5f} bohr^2")
print(f"  bond shift: direct {direct_shift:.5f}, relative formula"
      f" {relative_shift:.5f} bohr")
print(f"  bond shift if correlation is ignored = {naive_shift:.5f} bohr")

print("finished without a failed check")
```

It prints:

```
Bond length at rest r0 = 3.600 bohr
Morse depth D = 0.100 hartree, exponent a = 0.900 1/bohr
Bond force constant f = 0.1620 hartree/bohr^2
Soft and stiff host springs = 0.020, 0.200 hartree/bohr^2
Mean free path = 12.0 bohr; fit range k = 1.5 to 6.0 1/bohr
Virial / (3 kB T) at 600 K = 1.00000000
Slopes per kB T, in bohr/hartree (formula, quadrature at 5 K):
  mean bond <r>: 4.167, 4.172
  lattice R:     -9.722, -9.704
Host spring at the sign change = 0.0667 hartree/bohr^2
Soft host spring, lengths in bohr, squares in bohr^2:
 200 K: R = 3.59423, <r> = 3.60275
   <p^2> = 0.06135, <x^2> = 0.00197
   <p^2>/(2R) = 0.00854, next order = -0.000018
   fit C1 = 3.60129, C2 = 0.00203, C3 = 2.10e-06
   <r> from fit after weight correction = 3.60275
 400 K: R = 3.58907, <r> = 3.60568
   <p^2> = 0.11972, <x^2> = 0.00397
   <p^2>/(2R) = 0.01668, next order = -0.000068
   fit C1 = 3.60267, C2 = 0.00417, C3 = 1.42e-05
   <r> from fit after weight correction = 3.60568
 600 K: R = 3.58435, <r> = 3.60875
   <p^2> = 0.17597, <x^2> = 0.00601
   <p^2>/(2R) = 0.02455, next order = -0.000145
   fit C1 = 3.60411, C2 = 0.00641, C3 = 4.18e-05
   <r> from fit after weight correction = 3.60874
Changes from 200 K to 600 K:
  lattice distance R: -0.00989 bohr = -0.00523 angstrom
  true mean bond <r>: +0.00600 bohr = +0.00318 angstrom
  raw EXAFS C1: +0.00283 bohr = +0.00150 angstrom
  corrected EXAFS <r>: +0.00599 bohr = +0.00317 angstrom
  perpendicular term: +0.01601 bohr = +0.00847 angstrom
Stiff control, same heating: R +0.00357, <r> +0.00532 bohr
<p^2> at 400 K: recovered 0.1192, direct 0.1197 bohr^2
Coupled pair at 300 K: on-site spring 0.020, coupling 0.020 hartree/bohr^2
  sum of individual squares = 0.12667 bohr^2
  relative mean square = 0.06334 bohr^2
  bond shift: direct 0.00878, relative formula 0.00880 bohr
  bond shift if correlation is ignored = 0.01759 bohr
finished without a failed check
```
